Dear colleague,

A flash absorbed at the front of a wafer expands the front before the back. The wafer bends, and it flattens again as the heat spreads through its thickness. I derive here the curvature of a free, insulated plate as a function of time, starting from the heat equation and linear elasticity. From it follow the initial curvature, the final decay time and the response to a pulse of finite length, which I then evaluate for your germanium wafer.

## Premises and conventions

The plate is a disc of thickness $d$ and radius $R\gg d$, flat and free of stress at a uniform initial temperature. The coordinate $z$ runs from the illuminated front, $z=0$, to the back, $z=d$. The coordinates $x$ and $y$ lie in the plane, and $r=\sqrt{x^2+y^2}$ is the distance from the axis. I write $\zeta=d/2-z$ for the height above the midplane, counted towards the lamp, and $\theta$ for the rise of temperature. Tensile stress is positive. The curvature $\kappa$ is positive when the front is convex, that is, when the centre stands closer to the lamp than the rim.

The result holds under five premises.

1. **Heating.** The fluence $F$ is the energy absorbed per unit area, so reflected light is not counted. It is uniform over the face and becomes heat at time $t=0$ in a front layer of thickness $\ell$. I take the limit $\ell\to0$.
2. **Conduction.** Heat flows by Fourier's law. The conductivity $k$, density $\rho$ and specific heat $c$ are constant. No heat leaves through the faces or the rim, nothing melts, and the deformation does not act back on the temperature.
3. **Material.** The plate is a linearly elastic cubic crystal with (001) faces and cube axes along $x$, $y$, $z$. Its stiffnesses $C_{11}$, $C_{12}$, $C_{44}$ and its linear expansion coefficient $A>0$ are constant. By cubic symmetry the thermal strain is $A\theta$ in every direction. An isotropic solid is the special case $C_{11}-C_{12}=2C_{44}$.
4. **Free plate.** Neither gravity nor a support loads the plate. At the rim, the force and the bending moment per unit length, each summed over the thickness, vanish. By Saint-Venant's principle, a solution that meets this condition describes the plate at distances from the rim large compared with $d$.
5. **Quasi-static, small deflection.** Inertia is dropped, so the plate is in mechanical equilibrium with the temperature field of each instant. The strains are linear in the displacement gradients.

By premise 2 the thermal problem can be solved first, and its solution then serves as the load in the elastic problem.

## The temperature field

Uniform heating and an insulated rim leave no lateral temperature gradient, so $\theta$ is a function of $z$ and $t$. The heat flux is $-k\,\partial\theta/\partial z$, and the energy balance of a thin slice gives

$$\frac{\partial\theta}{\partial t}=D\,\frac{\partial^2\theta}{\partial z^2},\qquad D=\frac{k}{\rho c},\qquad \frac{\partial\theta}{\partial z}=0\ \text{ at } z=0,\,d. \tag{1}$$

Integrate this over the thickness. The right side gives the difference of the slopes at the two faces, which is zero, so the heat content stays equal to $F$. The mean rise of temperature after the flash is therefore the constant

$$\theta_\infty=\frac1d\int_0^d\theta\,dz=\frac{F}{\rho c\,d}. \tag{2}$$

The functions $\cos(n\pi z/d)$, with $n=0,1,2,\dots$, have zero slope at both faces and form a complete orthogonal set on the interval. Inserted into (1), each one decays at the rate $n^2\pi^2D/d^2$. I define a time $\tau$ and a scaled time $s$ by

$$\tau=\frac{d^2}{\pi^2D},\qquad s=\frac t\tau,$$

so that mode $n$ carries the factor $e^{-n^2s}$. Initially $\theta=F/(\rho c\ell)$ for $0<z<\ell$ and $\theta=0$ beyond. The amplitude of the mode $n=0$ is $\theta_\infty$, and for $n\ge1$ orthogonality gives

$$a_n=\frac2d\int_0^\ell\frac{F}{\rho c\ell}\cos\frac{n\pi z}{d}\,dz=2\theta_\infty\,\frac{\sin(n\pi\ell/d)}{n\pi\ell/d}.$$

As $\ell\to0$, each $a_n$ tends to $2\theta_\infty$. Since $|a_n|\le2\theta_\infty$ and the sum of $e^{-n^2s}$ converges for $s>0$, the limit may be taken term by term:

$$\theta(z,t)=\theta_\infty\left[1+2\sum_{n=1}^\infty e^{-n^2s}\cos\frac{n\pi z}{d}\right]. \tag{3}$$

For early times I need a second form of this function, built from Gaussians centred on the mirror points $z=2jd$:

$$\theta(z,t)=\frac{F}{\rho c\sqrt{\pi Dt}}\sum_{j=-\infty}^{\infty}\exp\left[-\frac{(z-2jd)^2}{4Dt}\right]. \tag{4}$$

Each term solves the differential equation in (1). The sum is even about $z=0$ and about $z=d$, so its slope vanishes at both faces. As $t\to0$, the term $j=0$ concentrates the heat $F$ just inside the front, while the other terms vanish within the plate. The solution of the conduction problem is unique, so (3) and (4) are the same function. In scaled time the prefactor of (4) is $\theta_\infty\sqrt{\pi/s}$.

## The bending caused by a given temperature profile

The temperature does not vary along the plane, and the directions $x$ and $y$ are equivalent in the crystal. I therefore look for a state with

$$\sigma_{xx}=\sigma_{yy}=\sigma(z),\qquad \varepsilon_{xx}=\varepsilon_{yy}=\varepsilon(z),$$

in which $\sigma_{zz}$ and all shear stresses vanish. Time enters as a parameter. This stress field has zero divergence and puts no traction on the faces. It remains to satisfy Hooke's law, the compatibility of the strains and the condition at the rim.

**Hooke's law.** The stress is proportional to the elastic strain, which is the total strain less $A\theta$. The shear strains vanish with the shear stresses, and the normal components obey

$$\sigma=(C_{11}+C_{12})(\varepsilon-A\theta)+C_{12}(\varepsilon_{zz}-A\theta),$$

$$0=2C_{12}(\varepsilon-A\theta)+C_{11}(\varepsilon_{zz}-A\theta).$$

The second equation fixes $\varepsilon_{zz}$ as a function of $z$. Substituting it into the first gives

$$\sigma=M(\varepsilon-A\theta),\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}, \tag{5}$$

where $M$ is the biaxial modulus.

**Compatibility.** Strains that derive from a displacement field satisfy

$$\frac{\partial^2\varepsilon_{xx}}{\partial z^2}+\frac{\partial^2\varepsilon_{zz}}{\partial x^2}=2\,\frac{\partial^2\varepsilon_{xz}}{\partial x\,\partial z}.$$

Here $\varepsilon_{zz}$ does not depend on $x$, and $\varepsilon_{xz}=0$. Hence $d^2\varepsilon/dz^2=0$, and the in-plane strain is linear in depth however sharply the temperature varies:

$$\varepsilon=\varepsilon_0+\kappa\zeta. \tag{6}$$

To show that the constant $\kappa$ is the curvature, I write down the displacements:

$$u_x=x\,\varepsilon(z),\qquad u_y=y\,\varepsilon(z),\qquad u_z=\tfrac12\kappa r^2+\int_0^z\varepsilon_{zz}\,dz'.$$

They reproduce the three normal strains. They also give $2\varepsilon_{xz}=\partial u_x/\partial z+\partial u_z/\partial x=-\kappa x+\kappa x=0$, and the other shear strains vanish too, so all compatibility conditions are met. Every plane of constant $z$, including the two faces, becomes a paraboloid of curvature $\kappa$. For $\kappa>0$ the rim moves away from the lamp by $\kappa R^2/2$ relative to the centre, in agreement with my sign convention.

**The rim.** Premise 4 requires

$$\int_0^d\sigma\,dz=0,\qquad \int_0^d\sigma\,\zeta\,dz=0. \tag{7}$$

Insert (5) and (6), and use $\int_0^d\zeta\,dz=0$ and $\int_0^d\zeta^2\,dz=d^3/12$. The first condition says that $\varepsilon_0$ is $A$ times the mean rise of temperature. The second reads $M\kappa d^3/12=MA\int_0^d\theta\,\zeta\,dz$, so that

$$\kappa(t)=\frac{12A}{d^3}\int_0^d\theta(z,t)\left(\frac d2-z\right)dz. \tag{8}$$

The modulus has cancelled, because it multiplies both the thermal moment and the resistance to bending. The curvature measures the first moment of the temperature about the midplane, and you need no elastic constant to interpret it.

## The curvature after the flash

For $t>0$ the series (3) converges uniformly in $z$, so I may insert it into (8) and integrate term by term. The constant term has no first moment. For the others, an integration by parts gives

$$\int_0^d\left(\frac d2-z\right)\cos\frac{n\pi z}{d}\,dz=\frac{d}{n\pi}\int_0^d\sin\frac{n\pi z}{d}\,dz=\frac{d^2}{n^2\pi^2}\left[1-(-1)^n\right].$$

The boundary term vanishes because the sine is zero at both faces. Modes of even $n$ are symmetric about the midplane and do not bend the plate. Each mode of odd $n$ has the moment $2d^2/(n^2\pi^2)$. Multiplying this by the factor $12A/d^3$ from (8) and the amplitude $2F/(\rho cd)$ from (3), I obtain the result:

$$\boxed{\;\kappa(t)=\frac{48AF}{\pi^2\rho c\,d^2}\sum_{n\ \mathrm{odd}}\frac{1}{n^2}\exp\left(-\frac{n^2\pi^2Dt}{d^2}\right)\;} \tag{9}$$

Every term is positive and decreasing. The front is therefore convex at all times after the flash, and the curvature falls monotonically to zero.

The terms of the sum are bounded by $1/n^2$, so the limit $t\to0$ can be taken inside it. Removing the even terms from $\sum n^{-2}=\pi^2/6$ removes a quarter of that sum and leaves $\pi^2/8$. The curvature thus starts at

$$\kappa_0=\frac{6AF}{\rho c\,d^2}=\frac{6A\theta_\infty}{d}. \tag{10}$$

You can confirm this without the series. Let $\bar z$ be the centroid of the heat, defined by $\int_0^d z\,\theta\,dz=\bar z\,\theta_\infty d$. Then (8) becomes $\kappa=\kappa_0(1-2\bar z/d)$. Heat lying in the initial layer has $\bar z=\ell/2$ and gives $\kappa_0(1-\ell/d)$, which tends to (10). Although the front temperature in (4) grows without bound as $t\to0$, the curvature stays finite, since the amount of heat is fixed and its lever arm cannot exceed $d/2$.

With (10), the result separates into an amplitude and a function of scaled time:

$$\kappa=\kappa_0\,g(s),\qquad g(s)=\frac{8}{\pi^2}\sum_{n\ \mathrm{odd}}\frac{e^{-n^2s}}{n^2}. \tag{11}$$

Records taken at different fluences and thicknesses thus fall on one curve when you plot $\kappa/\kappa_0$ against $t/\tau$. Solving $g=1/2$ numerically puts the half-value point at $s=$ 0.485.

## Late and early times

Take the term $n=1$ out of the sum in (11):

$$\kappa=\frac{8}{\pi^2}\,\kappa_0\,e^{-t/\tau}\,(1+\delta),\qquad 0<\delta<\left(\frac{\pi^2}{8}-1\right)e^{-8s}. \tag{12}$$

The bound follows because $\delta$ is the sum of $n^{-2}e^{-(n^2-1)s}$ over odd $n\ge3$, where $n^2-1\ge8$. The final decay is therefore exponential, with the time $\tau=d^2/(\pi^2D)$. In a plot of $\ln\kappa$ against $t$, the late slope gives you $D$ from the thickness, with no knowledge of $F$ or $A$. The straight line extrapolates back to 0.811 times $\kappa_0$, and so gives $AF/(\rho c)$.

For early times I first derive the rate of change. Differentiate (8), replace $\partial\theta/\partial t$ by means of (1), and integrate by parts. The boundary term vanishes at the insulated faces, and $d\zeta/dz=-1$, so

$$\frac{d\kappa}{dt}=\frac{12AD}{d^3}\int_0^d\frac{\partial\theta}{\partial z}\,dz=-\frac{12AD}{d^3}\left[\theta(0,t)-\theta(d,t)\right]. \tag{13}$$

The slope of your curvature record is thus proportional to the temperature difference between front and back. In scaled form, $dg/ds=-2[\theta(0,t)-\theta(d,t)]/(\pi^2\theta_\infty)$.

Now use (4). The mirror points lie at even multiples of $d$ from the front and at odd multiples of $d$ from the back. The two face temperatures therefore combine into one alternating series:

$$\frac{dg}{ds}=-\frac{2}{\pi^{3/2}\sqrt s}\left[1-2\sum_{m=1}^\infty(-1)^{m-1}e^{-m^2\pi^2/(4s)}\right].$$

The terms of the sum decrease in size, so the sum lies between zero and its first term. That first term increases with $s$, and over an integration from zero to $s$ it is bounded by its final value. Integrating from $g(0)=1$ then gives

$$\frac{\kappa}{\kappa_0}=1-\frac4d\sqrt{\frac{Dt}{\pi}}+\eta,\qquad 0<\eta<\frac{8\sqrt s}{\pi^{3/2}}\,e^{-\pi^2/(4s)}. \tag{14}$$

The curvature leaves its initial value as the square root of time. At $s=1/2$ the bound on $\eta$ is 0.0073 and the bound on $\delta$ is 0.0043. The first shrinks towards earlier times and the second towards later times. If you use (14) without $\eta$ before $\tau/2$, and (12) without $\delta$ afterwards, you reproduce (9) to better than one per cent of $\kappa_0$ throughout.

## A pulse of finite length

Equations (1) and (8) are linear and their coefficients do not depend on time, so (9) also solves the problem of a lamp that delivers its energy gradually. Let the front absorb the power $q(t)$ per unit area, beginning at $t=0$, with $\int q\,dt=F$. Each interval $dt'$ acts as an instantaneous flash of fluence $q(t')\,dt'$, and the contributions add:

$$\kappa_p(t)=\frac1F\int_0^t q(t')\,\kappa(t-t')\,dt'. \tag{15}$$

Once the lamp is off, each mode in (15) decays at its own rate, so the final decay time is still $\tau$.

Integrate (15) over all time and exchange the order of integration. The factor $\int q\,dt/F$ is one, so the area under the curve does not depend on the shape of the pulse. Term-by-term integration of (11), with $\sum_{n\ \mathrm{odd}}n^{-4}=\pi^4/96$, gives

$$\int_0^\infty\kappa_p\,dt=\frac{\pi^2}{12}\,\kappa_0\tau=\frac{AF}{2k}. \tag{16}$$

Thickness and heat capacity have both dropped out. If $A$ and $k$ are known, the area under your record measures the absorbed fluence.

For a rectangular pulse of length $t_p$, the power is $q=F/t_p$ while the lamp is on. With the convention $\kappa=0$ at negative times, differentiation of (15) gives

$$\frac{d\kappa_p}{dt}=\frac{\kappa(t)-\kappa(t-t_p)}{t_p}. \tag{17}$$

This is positive during the pulse, because $\kappa$ is positive, and negative afterwards, because $\kappa$ decreases. The curvature therefore peaks at the end of the pulse, where it equals the average of (9) over the time $t_p$. With $s_p=t_p/\tau$,

$$\kappa_{\max}=\frac{8\kappa_0}{\pi^2s_p}\sum_{n\ \mathrm{odd}}\frac{1-e^{-n^2s_p}}{n^4}. \tag{18}$$

The same argument applies to the temperature. By (3) the front is the hottest plane, and its response to an instantaneous flash is positive and decreasing. The largest rise is thus the average of $\theta(0,t)$ over the time $t_p$:

$$\theta_{\max}=\theta_\infty\left[1+\frac{2}{s_p}\sum_{n=1}^\infty\frac{1-e^{-n^2s_p}}{n^2}\right]. \tag{19}$$

This is the range of temperature over which premises 2 and 3 take the coefficients to be constant.

## What premise 5 asks of the radius

The radius does not appear in (9), but it governs the two effects that premise 5 drops: inertia and the stretching of the midplane. I derive their sizes in a model with one degree of freedom. The disc is constrained to a paraboloid of curvature $K(t)$, and its kinetic energy is taken to be that of the motion along $z$. With the centre of mass at rest, I choose the axial and radial displacements of the midplane as

$$w=\frac K2\left(r^2-\frac{R^2}{2}\right),\qquad u_r=r\,[\varepsilon_0+e(r)],\qquad e(r)=\frac{K^2}{4}\left(\frac{R^2}{2}-r^2\right).$$

The radial strain, with the quadratic term retained, is $\partial u_r/\partial r+\tfrac12(\partial w/\partial r)^2$, and the hoop strain is $u_r/r$. Both equal $\varepsilon_0+e(r)$. The state is again biaxial, and by (5) its energy density is $M$ times the square of the in-plane elastic strain.

That strain is the sum of three parts: the equilibrium value $\sigma/M$ found above, the extra bending $(K-\kappa_p)\zeta$, and the stretch $e(r)$. Their cross products vanish on integration over the thickness, by (7) and because $\zeta$ has zero mean. The mean of $(r^2-R^2/2)^2$ over the disc is $R^4/12$. Apart from a term independent of $K$, the elastic and kinetic energies per unit area are therefore

$$U=\frac{Md^3}{12}(K-\kappa_p)^2+\frac{MdR^4}{192}K^4,\qquad T=\frac{\rho dR^4}{96}\dot K^2,$$

where a dot denotes a time derivative. Lagrange's equation, divided by $Md^3/6$, reads

$$\frac{\ddot K}{\omega^2}+K+\frac{R^4}{8d^2}K^3=\kappa_p,\qquad \omega=\frac{d}{R^2}\sqrt{\frac{8M}{\rho}}. \tag{20}$$

Premise 5 amounts to dropping the first and third terms, which leaves $K=\kappa_p$. I restore them one at a time.

With the cubic term and no inertia, $K$ lies between zero and $\kappa_p$, and the shortfall $\kappa_p-K$ equals $R^4K^3/(8d^2)$. As a fraction of the peak curvature it is at most

$$b_{\rm s}=\frac{\kappa_{\max}^2R^4}{8d^2}. \tag{21}$$

With inertia and no cubic term, the solution for a disc that starts flat and at rest is

$$K(t)=\kappa_p(t)-\int_0^t\dot\kappa_p(t')\cos\omega(t-t')\,dt'.$$

For the rectangular pulse, (17) splits the integral into two parts, each containing a function that jumps to $\kappa_0/t_p$ and then decreases while staying positive. Integrate either part by parts. The jump contributes at most $\kappa_0/(\omega t_p)$ in magnitude, and the whole subsequent decrease contributes at most the same amount. The departure $|K-\kappa_p|$, as a fraction of the peak curvature, is therefore at most

$$b_{\rm i}=\frac{4\kappa_0}{\omega t_p\,\kappa_{\max}}. \tag{22}$$

Within this model, small values of $b_{\rm s}$ and $b_{\rm i}$ secure premise 5. They grow as $R^4$ and $R^2$ respectively, so you can reduce both by using a smaller specimen.

## The germanium wafer

Take a (001) germanium wafer of thickness 500 µm that absorbs 10 J/cm². I use these compiled values: $A=$ 5.7 ppm/K (Kaye and Laby Online, NPL), $k=$ 58 W/(m K) (Ioffe Institute), and $C_{11}=$ 129 GPa and $C_{12}=$ 48 GPa (Råsander 2015). I assume a density of 5300 kg/m³ and a specific heat of 320 J/(kg K). All are held constant as the temperature rises, so the numbers below belong to this model of the wafer.

The diffusivity is $D=$ 0.342 cm²/s, and by (2) the wafer ends up warmer by $\theta_\infty=$ 118 K. For an instantaneous flash, (10) gives the initial quasi-static curvature $\kappa_0=$ 8.07 m⁻¹, which is a radius of curvature of 12.4 cm with the front convex. The curvature falls to half of this after 0.360 ms and finally decays with $\tau=$ 0.741 ms. Equations (3) and (9) give the following course.

| $t/\tau$ | $t$ (ms) | Front rise (K) | Back rise (K) | $\kappa$ (m⁻¹) |
|---|---|---|---|---|
| 1/4 | 0.185 | 418 | 0.0432 | 5.17 |
| 1/2 | 0.370 | 296 | 4.25 | 3.97 |
| 1 | 0.741 | 209 | 35.5 | 2.41 |
| 2 | 1.48 | 150 | 86.1 | 0.885 |
| 4 | 2.96 | 122 | 114 | 0.120 |

The area under the curve is 4.91 ms/m by (16), independent of the assumed density and specific heat.

If your lamp spreads the same fluence over a rectangular pulse of 1 ms, the area is unchanged. The peak curvature from (18) is then 3.66 m⁻¹, or 0.454 of $\kappa_0$, and the largest rise of the front temperature from (19) is 360 K.

The biaxial modulus is $M=$ 141 GPa. For a whole wafer of radius 50 mm, (21) and (22) give $b_{\rm s}=$ 42 and $b_{\rm i}=$ 3.0. Both exceed one, so they do not secure premise 5 at that size. For a disc of radius 5 mm cut from the wafer, they fall to 0.42 per cent and 3.0 per cent. On that disc the quasi-static solution has the centre standing 46 µm closer to the lamp than the rim at the end of the pulse, after which the bow dies away with the final decay time of 0.741 ms.